# Cooling of a degenerate 2D electron gas by 2D acoustic phonons: a numerical check

```python
"""Cooling of a degenerate 2D electron gas by 2D longitudinal acoustic phonons.

Result under test (power per area, electrons at Te, lattice at TL):
  unscreened      P = S4 (Te^4 - TL^4), S4 = pi^2 g D^2 m^2 kB^4 / (60 rho hbar^6 s^3 kF)
  strong screening P = S6 (Te^6 - TL^6),
                  S6 = 2 pi^4 g D^2 m^2 kB^6 / (63 rho hbar^8 s^5 kF qTF^2)
g: spin-valley degeneracy, D: deformation energy, m: mass, rho: areal mass density,
s: sound velocity, kF: Fermi wave vector, qTF: 2D screening wave vector.
The reference power is integrated from raw golden-rule occupations at finite T.
All quantities are in SI units unless a name or label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import expit, zeta

hbar, kB, e, eps0 = const.hbar, const.k, const.e, const.epsilon_0
pi = np.pi

# Rough typical parameters: electrons in monolayer InSe between insulators, assumed
# bonded so weakly in shear that the layer keeps the phonons of a free sheet
# (a shear stiffness of 1e18 N/m3 would already cut the power to less than half)
g = 2
mass = 0.18 * const.m_e
density = 5e12 * 1e4
D = 5.0 * e
rho = 4.6e-6
s_long, s_trans = 3300.0, 2000.0
kappa = 4.0
layer_length = 4e-9        # polarizability length of the layer in vacuum
e11 = 0.6e-10              # piezoelectric constant, C/m
mobility = 5000e-4         # chosen clean sample
Te, TL = 1.0, 0.5

kF = np.sqrt(4 * pi * density / g)
vF = hbar * kF / mass
EF = (hbar * kF) ** 2 / (2 * mass)
T_BG = 2 * hbar * s_long * kF / kB
qTF = g * mass * e**2 / (4 * pi * eps0 * kappa * hbar**2)
qT = kB * Te / (hbar * s_long)

S4 = pi**2 * g * D**2 * mass**2 * kB**4 / (60 * rho * hbar**6 * s_long**3 * kF)
S6 = (2 * pi**4 * g * D**2 * mass**2 * kB**6
      / (63 * rho * hbar**8 * s_long**5 * kF * qTF**2))

q_nodes, q_weights = np.polynomial.legendre.leggauss(600)
k_nodes, k_weights = np.polynomial.legendre.leggauss(400)


def bare(q):
    return np.ones_like(q)


def static_screening(q):
    return 1 + qTF / q


def strong_screening(q):
    return qTF / q


def layer_screening(q):
    return 1 + qTF / (q * (1 + layer_length * q / kappa))


def direct_power(t_el, t_lat, dielectric, coupling=D, speed=s_long):
    """Golden-rule power per area. Energy conservation fixes the electron
    momentum along q; the momentum across q is integrated numerically."""
    kt = kB * t_el
    mu = EF + kt * np.log1p(-np.exp(-EF / kt))
    q_max = min(45 * kt / (hbar * speed), 2.3 * kF)
    q = 0.5 * q_max * (q_nodes + 1)
    wq = 0.5 * q_max * q_weights
    quantum = hbar * speed * q
    k_along = mass * speed / hbar - q / 2
    e_along = (hbar * k_along) ** 2 / (2 * mass)
    low = np.sqrt(2 * mass * np.maximum(mu - quantum - 40 * kt - e_along, 0)) / hbar
    high = np.sqrt(2 * mass * np.maximum(mu + 40 * kt - e_along, 0)) / hbar
    half = 0.5 * (high - low)
    k_across = low[:, None] + half[:, None] * (k_nodes + 1)
    energy = e_along[:, None] + (hbar * k_across) ** 2 / (2 * mass)
    x_lower = (energy - mu) / kt
    x_upper = x_lower + quantum[:, None] / kt
    if t_lat > 0:
        phonons = 1 / np.expm1(quantum / (kB * t_lat))
    else:
        phonons = np.zeros_like(q)
    emission = (phonons[:, None] + 1) * expit(-x_upper) * expit(x_lower)
    absorption = phonons[:, None] * expit(-x_lower) * expit(x_upper)
    across = 2 * half * ((emission - absorption) @ k_weights)
    matrix_sq = coupling**2 * hbar * q / (2 * rho * speed) / dielectric(q) ** 2
    rate = (2 * pi / hbar) * g * matrix_sq * mass / (hbar**2 * q) * across / (4 * pi**2)
    return np.sum(wq * q / (2 * pi) * quantum * rate)


def exponent(temperature, dielectric):
    r = 1.02
    ratio = (direct_power(temperature * r, 0, dielectric)
             / direct_power(temperature / r, 0, dielectric))
    return np.log(ratio) / (2 * np.log(r))


# Oscillator matrix elements behind the phonon amplitude and the factor N+1 (hbar = 1)
M_osc, w_osc = 2.0, 1.7
x = np.linspace(-5, 5, 2001)
h = x[1] - x[0]
_, states = eigh_tridiagonal(1 / (M_osc * h**2) + 0.5 * M_osc * w_osc**2 * x**2,
                             np.full(len(x) - 1, -1 / (2 * M_osc * h**2)),
                             select='i', select_range=(0, 2))
x01 = np.sum(states[:, 0] * x * states[:, 1]) ** 2
x12 = np.sum(states[:, 1] * x * states[:, 2]) ** 2
assert abs(x01 * 2 * M_osc * w_osc - 1) < 1e-3
assert abs(x12 / x01 - 2) < 2e-3

# 2D Fourier transform of 1/r is 2 pi/q: weakly damped integral of J0 tends to 1
from scipy.special import j0
r_grid = np.linspace(0, 2000, 200001)
coulomb = simpson(j0(r_grid) * np.exp(-0.02 * r_grid), x=r_grid)
assert abs(coulomb - 1) < 1e-3      # damping itself shifts the value by 2e-4


def response(q, u, broad):
    """Complex density response over density of states; hbar = m = kF = 1,
    frequency u*q, broadening broad*q, brute-force integral over the Fermi disc."""
    nodes, weights = np.polynomial.legendre.leggauss(600)
    k = 0.5 * (nodes + 1)
    theta = (np.arange(3000) + 0.5) * pi / 3000
    gap = q**2 / 2 + q * k[:, None] * np.cos(theta)
    z = q * (u + 1j * broad)
    angular = np.sum(1 / (gap - z) + 1 / (gap + z), axis=1) * 2 * pi / 3000
    return np.sum(0.5 * weights * k * angular) / (4 * pi**2) * 2 * pi


# Real part: constant static screening. Imaginary part: phase space for phonons.
for q_test in (0.4, 1.2):
    expected = 1 + 1j * (0.05 + 0.005j) / np.sqrt(1 - q_test**2 / 4)
    assert abs(response(q_test, 0.05, 0.005) - expected) < 2e-3

# Bose integrals
bose3 = quad(lambda y: y**3 / np.expm1(y), 0, 100)[0]
bose5 = quad(lambda y: y**5 / np.expm1(y), 0, 100)[0]
assert abs(bose3 / (pi**4 / 15) - 1) < 1e-8
assert abs(bose5 / (8 * pi**6 / 63) - 1) < 1e-8

# Cooling laws against the direct power, deep below T_BG, lattice warm and cold
for t_lat in (0.0, 0.05, 0.09):
    p4 = direct_power(0.1, t_lat, bare)
    p6 = direct_power(0.1, t_lat, strong_screening)
    assert abs(p4 / (S4 * (0.1**4 - t_lat**4)) - 1) < 2e-3
    assert abs(p6 / (S6 * (0.1**6 - t_lat**6)) - 1) < 2e-3

# Exponents, first screening correction, and return of T^4 for weak screening
slope = 12 * zeta(7) / zeta(6)
small = 0.1 * qT / qTF
assert abs(exponent(0.1, bare) - 4) < 0.01
assert abs(exponent(0.1, static_screening) - (6 - slope * small)) < 0.003
first_order = direct_power(0.1, 0, static_screening) / (S6 * 0.1**6)
assert abs(first_order - (1 - slope * small)) < 0.003
assert abs(exponent(0.1, lambda q: 1 + 1e-4 * qT / q) - 4) < 0.01

# Piezoelectric charge of longitudinal and transverse waves, from the strain tensor
phi = np.arange(720) * 2 * pi / 720
c, sn = np.cos(phi), np.sin(phi)


def polar(ux, uy):
    exx, eyy, two_exy = c * ux, sn * uy, c * uy + sn * ux
    return c * (exx - eyy) - sn * two_exy


long_sq, trans_sq = np.mean(polar(c, sn)**2), np.mean(polar(-sn, c)**2)
assert abs(long_sq - 0.5) < 1e-10 and abs(trans_sq - 0.5) < 1e-10
assert abs(np.mean(polar(c, sn))) < 1e-10      # no average interference with D
D_piezo = e * e11 / (2 * eps0 * kappa)


def piezo_fraction(dielectric):
    extra = (direct_power(Te, TL, dielectric, D_piezo * np.sqrt(long_sq))
             + direct_power(Te, TL, dielectric, D_piezo * np.sqrt(trans_sq), s_trans))
    return extra / direct_power(Te, TL, dielectric)


# Contact cooling: (sigma L0/2)(T^2)'' = -P gives peak rise of T^2 = P L^2/(4 sigma L0)
n_in = 199
laplace = (np.diag(np.full(n_in, -2.0)) + np.diag(np.ones(n_in - 1), 1)
           + np.diag(np.ones(n_in - 1), -1)) * (n_in + 1) ** 2
assert abs(np.linalg.solve(laplace, np.full(n_in, -2.0)).max() - 0.25) < 1e-8
sigma = density * e * mobility
lorenz = pi**2 / 3 * (kB / e) ** 2


def contact_length(power):
    return np.sqrt(4 * sigma * lorenz * (Te**2 - TL**2) / power)


P4 = S4 * (Te**4 - TL**4)
P6 = S6 * (Te**6 - TL**6)
P4_direct = direct_power(Te, TL, bare)
P6_strong = direct_power(Te, TL, strong_screening)
P6_direct = direct_power(Te, TL, static_screening)
P6_layer = direct_power(Te, TL, layer_screening)
peak3 = minimize_scalar(lambda y: -y**3 / np.expm1(y), bounds=(1, 10), method='bounded').x
peak5 = minimize_scalar(lambda y: -y**5 / np.expm1(y), bounds=(1, 10), method='bounded').x
path = hbar * kF * mobility / e
field4, field6 = np.sqrt(P4_direct / sigma), np.sqrt(P6_direct / sigma)
uW = 100.0      # W/m2 to uW/cm2

print(f"mass {mass/const.m_e:.2f} m_e; degeneracy g {g}; D {D/e:.1f} eV")
print(f"density {density*1e-4:.1e} cm^-2; mobility {mobility*1e4:.0f} cm2/Vs")
print(f"areal mass density {rho:.1e} kg/m2; kappa {kappa:.1f}")
print(f"sound velocity: longitudinal {s_long:.0f} m/s, transverse {s_trans:.0f} m/s")
print(f"layer polarizability length {layer_length*1e9:.1f} nm; e11 {e11:.1e} C/m")
print(f"electron temperature {Te:.1f} K; lattice temperature {TL:.1f} K")
print(f"Fermi wave vector {kF*1e-9:.4f} nm^-1")
print(f"Fermi velocity {vF:.3e} m/s; Fermi energy {EF/e*1e3:.1f} meV")
print(f"Bloch-Gruneisen temperature {T_BG:.2f} K")
print(f"thermal phonon wave vector qT at Te {qT*1e-9:.4f} nm^-1")
print(f"screening wave vector qTF {qTF*1e-9:.3f} nm^-1; qT/qTF {qT/qTF:.4f}")
print(f"temperature where qT = qTF/12: {hbar*s_long*qTF/(12*kB):.2f} K")
print(f"peak of x^3/(e^x-1) at x = {peak3:.3f}; of x^5/(e^x-1) at x = {peak5:.3f}")
print(f"Bose integrals: cubic {bose3:.5f}, quintic {bose5:.4f}")
print(f"first screening correction coefficient 12 zeta(7)/zeta(6) = {slope:.3f}")
print(f"S4 = {S4*uW:.2f} uW/cm2/K^4 = {S4:.4f} W/m2/K^4")
print(f"S6 = {S6*uW:.4f} uW/cm2/K^6 = {S6:.6f} W/m2/K^6")
print(f"power, T^4 law {P4*uW:.2f} uW/cm2; direct unscreened {P4_direct*uW:.2f} uW/cm2")
print(f"power, T^6 law {P6*uW:.4f} uW/cm2")
print(f"direct, eps = qTF/q: {P6_strong*uW:.4f} uW/cm2")
print(f"direct, eps = 1+qTF/q: {P6_direct*uW:.4f} uW/cm2")
print(f"direct unscreened/screened power ratio {P4_direct/P6_direct:.1f}")
print(f"0.1 K, cold lattice: direct/T^4 law {direct_power(0.1,0,bare)/(S4*1e-4):.5f}")
print(f"0.1 K, cold lattice: direct screened/T^6 law {first_order:.5f}")
for temperature in (0.1, 1.0, 3.0, 10.0):
    print(f"local exponent at {temperature:.1f} K: unscreened "
          f"{exponent(temperature, bare):.3f}, screened "
          f"{exponent(temperature, static_screening):.3f}")
print("Some neglected effects at the example's temperatures (free sheet assumed):")
print(f"finite Fermi circle: unscreened {100*(P4_direct/P4-1):+.2f} %, "
      f"strong screening {100*(P6_strong/P6-1):+.2f} %")
print(f"incomplete screening: {100*(P6_direct/P6_strong-1):+.1f} %")
print(f"layer polarizability: {100*(P6_layer/P6_direct-1):+.1f} % of screened power")
print(f"piezoelectric energy e*e11/(2 eps0 kappa) = {D_piezo/e:.3f} eV")
print(f"piezoelectric extra power: unscreened {100*piezo_fraction(bare):.1f} %, "
      f"screened {100*piezo_fraction(static_screening):.1f} %")
print(f"s/vF {s_long/vF:.5f}; dynamic screening, (s/vF)^2 {(s_long/vF)**2:.1e}")
print(f"thermal smearing kB Te/EF {kB*Te/EF:.2e}")
print(f"mean free path {path*1e9:.1f} nm; qT times path {qT*path:.2f}")
print(f"mobility at which qT times path = 1: {e/(hbar*kF*qT)*1e4:.0f} cm2/Vs")
print(f"sheet conductivity {sigma*1e3:.3f} mS")
print(f"heating field: unscreened {field4*1e-2:.4f} V/cm, screened {field6*1e-2:.5f} V/cm")
print(f"drift/sound velocity: unscreened {mobility*field4/s_long:.1e}, "
      f"screened {mobility*field6/s_long:.1e}")
print(f"channel length where contacts alone hold the peak at Te for the same power: unscreened "
      f"{contact_length(P4_direct)*1e6:.1f} um, screened "
      f"{contact_length(P6_direct)*1e6:.1f} um")
print("all assertions hold")
```

Printed output:

```
mass 0.18 m_e; degeneracy g 2; D 5.0 eV
density 5.0e+12 cm^-2; mobility 5000 cm2/Vs
areal mass density 4.6e-06 kg/m2; kappa 4.0
sound velocity: longitudinal 3300 m/s, transverse 2000 m/s
layer polarizability length 4.0 nm; e11 6.0e-11 C/m
electron temperature 1.0 K; lattice temperature 0.5 K
Fermi wave vector 0.5605 nm^-1
Fermi velocity 3.605e+05 m/s; Fermi energy 66.5 meV
Bloch-Gruneisen temperature 28.26 K
thermal phonon wave vector qT at Te 0.0397 nm^-1
screening wave vector qTF 1.701 nm^-1; qT/qTF 0.0233
temperature where qT = qTF/12: 3.57 K
peak of x^3/(e^x-1) at x = 2.821; of x^5/(e^x-1) at x = 4.965
Bose integrals: cubic 6.49394, quintic 122.0812
first screening correction coefficient 12 zeta(7)/zeta(6) = 11.894
S4 = 161.83 uW/cm2/K^4 = 1.6183 W/m2/K^4
S6 = 1.6554 uW/cm2/K^6 = 0.016554 W/m2/K^6
power, T^4 law 151.72 uW/cm2; direct unscreened 153.68 uW/cm2
power, T^6 law 1.6296 uW/cm2
direct, eps = qTF/q: 1.6757 uW/cm2
direct, eps = 1+qTF/q: 1.2963 uW/cm2
direct unscreened/screened power ratio 118.6
0.1 K, cold lattice: direct/T^4 law 1.00016
0.1 K, cold lattice: direct screened/T^6 law 0.97321
local exponent at 0.1 K: unscreened 4.000, screened 5.973
local exponent at 1.0 K: unscreened 4.025, screened 5.821
local exponent at 3.0 K: unscreened 4.292, screened 5.766
local exponent at 10.0 K: unscreened 2.499, screened 2.660
Some neglected effects at the example's temperatures (free sheet assumed):
finite Fermi circle: unscreened +1.29 %, strong screening +2.83 %
incomplete screening: -22.6 %
layer polarizability: +42.5 % of screened power
piezoelectric energy e*e11/(2 eps0 kappa) = 0.847 eV
piezoelectric extra power: unscreened 8.0 %, screened 17.4 %
s/vF 0.00915; dynamic screening, (s/vF)^2 8.4e-05
thermal smearing kB Te/EF 1.30e-03
mean free path 184.5 nm; qT times path 7.32
mobility at which qT times path = 1: 683 cm2/Vs
sheet conductivity 4.005 mS
heating field: unscreened 0.1959 V/cm, screened 0.01799 V/cm
drift/sound velocity: unscreened 3.0e-03, screened 2.7e-04
channel length where contacts alone hold the peak at Te for the same power: unscreened 13.8 um, screened 150.5 um
all assertions hold
```
